# The Framework Si/Al Ratio from 29Si NMR Intensities

An aluminosilicate framework is built from tetrahedra that share corners. The centre of each tetrahedron, called a T site, holds either Si or Al. In a framework without defects, oxygen bridges join it to four other T sites. Two T sites joined by such a bridge are called neighbours, and the bridge is called a link.

The $^{29}$Si spectrum of the solid, recorded with magic-angle spinning, shows up to five lines when the shift of a silicon atom is set by its number of aluminium neighbours alone. If inequivalent T sites split a class into several lines, "line" below means the whole group belonging to that class. The line Si($n$Al) comes from silicon atoms with $n$ aluminium neighbours, $n=0,1,2,3,4$. Let $N_n$ be the number of such silicon atoms in the sample and $I_n$ the area of their line. Let $N_{\rm Si}$ and $N_{\rm Al}$ be the total numbers of framework Si and Al atoms, with $N_{\rm Al}>0$, and let

$$R=\frac{N_{\rm Si}}{N_{\rm Al}} .$$

Unless a part says otherwise, assume the following.

- The areas are quantitative: $I_n=cN_n$, with the same constant $c$ for all $n$. This requires full relaxation between pulses, no selective enhancement, spinning sidebands included in the areas, and correct assignment of the lines.
- Loewenstein's rule holds: there are no Al–O–Al links.
- Every framework Al has four links to other T sites.

The numerical data refer to computer-built periodic lattices, whose composition is known because the atoms were placed and counted. The numerical output gives the full set of values.

## Part (a)

**Question.** Express $R$ in terms of the five areas $I_n$. State where Loewenstein's rule enters, and whether the aluminium must be distributed at random.

**Answer.** Every silicon atom belongs to one of the five classes, so

$$N_{\rm Si}=\sum_{n=0}^{4}N_n .$$

The spectrum contains no aluminium signal, so $N_{\rm Al}$ must be found indirectly. Let $B$ be the number of Si–O–Al links. It can be counted from either end.

From the silicon end, an atom of class $n$ has $n$ such links. Each Si–O–Al link has one silicon end, so none is counted twice:

$$B=\sum_{n=0}^{4}nN_n .$$

From the aluminium end, each Al has four links. Loewenstein's rule forbids any of them to lead to another Al, so all four lead to Si. Each Si–O–Al link also has one aluminium end, and therefore

$$B=4N_{\rm Al}.$$

This is the step that uses the rule. Equating the two counts and dividing by 4 gives

$$N_{\rm Al}=\sum_{n=0}^{4}\frac n4N_n .$$

The factor $n/4$ has a direct meaning: each Al is shared among four silicon neighbours, so each of them accounts for one quarter of it.

Now divide $N_{\rm Si}$ by $N_{\rm Al}$ and insert $N_n=I_n/c$:

$$R=\frac{\sum_n I_n/c}{\sum_n (n/4)I_n/c}
=\frac{\sum_{n=0}^{4}I_n}{\sum_{n=0}^{4}(n/4)I_n}.$$

The constant $c$ cancels, so the areas may be in any common unit. The $n=0$ term vanishes in the denominator, but $I_0$ must be kept in the numerator because those silicon atoms belong to the framework.

No probability entered the argument. The aluminium may be random, ordered or clustered, provided that the stated assumptions hold. The sizes of the rings in the framework did not enter either.

## Part (b)

**Question.** Write the result in terms of the mean number $\bar n$ of Al neighbours per Si. Find the smallest possible $R$ and the structure that reaches it. Then treat the dilute limit in which no silicon has more than one Al neighbour. A lattice with 900 Si and 100 Al has $(N_0,\ldots,N_4)=(553,297,47,3,0)$. What ratio results if the two weakest nonzero lines are missed?

**Answer.** The mean is

$$\bar n=\frac{\sum_n nN_n}{\sum_n N_n}=\frac{\sum_n nI_n}{\sum_n I_n}.$$

The denominator in part (a) is one quarter of $\sum_n nI_n$, so

$$R=\frac{4\sum_nI_n}{\sum_n nI_n}=\frac4{\bar n}.$$

*Smallest ratio.* A silicon atom has at most four neighbours. Hence $\bar n\le4$ and $R\ge1$. Equality requires $\bar n=4$, and since no $n$ exceeds 4, every silicon must then have $n=4$. The spectrum has a single line, Si(4Al). Every Si is surrounded by Al and every Al by Si, so the two elements alternate throughout the framework.

Such alternation is impossible around a ring with an odd number of T sites. A framework containing such rings therefore has $R>1$ strictly. The diamond and sodalite nets used here do allow alternation. With 500 Si and 500 Al on the diamond net, all 500 silicon atoms are in class $n=4$, and the formula gives $R=1$.

*Dilute limit.* If only $I_0$ and $I_1$ are nonzero,

$$R=\frac{I_0+I_1}{I_1/4}=4\left(1+\frac{I_0}{I_1}\right).$$

Solving for the fraction of silicon in the $n=1$ line gives

$$\frac{I_1}{I_0+I_1}=\frac4R .$$

This fraction tends to zero as $R$ grows. The ratio then rests on the area of one weak line.

*The given lattice.* The complete data give

$$\sum_n nN_n=297+2(47)+3(3)=400,\qquad R=\frac{4(900)}{400}=9,$$

in agreement with the composition. If the $n=2$ and $n=3$ lines are missed, the remaining areas give

$$R_{\rm missed}=\frac{4(553+297)}{297}=\frac{3400}{297}\approx11.4 .$$

The missing lines hold 50 of the 900 silicon atoms, about 6% of the intensity, yet the result is about 27% above the true ratio. They carry $94+9=103$ of the 400 links, which is why their loss matters so much. Even at this composition the aluminium atoms are not dilute enough for the two-line formula.

## Part (c)

**Question.** Two arrangements of 750 Si and 250 Al on a diamond net of 1000 sites obey Loewenstein's rule. Their counts are

| Arrangement | $N_0$ | $N_1$ | $N_2$ | $N_3$ | $N_4$ |
|---|---:|---:|---:|---:|---:|
| A | 271 | 126 | 208 | 122 | 23 |
| B | 153 | 295 | 215 | 73 | 14 |

In A, all the Al lies on one of the two alternating sublattices, each of 500 sites. In B, the Al has been moved at random, with every move that would create an Al–O–Al link rejected. Find $R$ from each set of intensities. Explain the large $N_0$ of arrangement A, and say what the spectrum tells us beyond $R$.

**Answer.** For A,

$$\sum_n nN_n=126+416+366+92=1000,$$

and for B,

$$\sum_n nN_n=295+430+219+56=1000.$$

Both sums equal $4N_{\rm Al}=4(250)$. Each set contains 750 silicon atoms, so in both cases

$$\bar n=\frac{1000}{750}=1.333,\qquad R=\frac{4(750)}{1000}=3 .$$

In arrangement A, the 250 Al atoms occupy half of their sublattice. The other 250 sites of that sublattice hold Si. All the neighbours of these silicon atoms lie on the second sublattice, which contains no Al, so they all have $n=0$. The remaining $271-250=21$ atoms of class $n=0$ lie on the second sublattice and happen to have four Si neighbours.

In arrangement B, 47.2% of the Al is on the original sublattice, so both sublattices now contain Al. The fraction of silicon with $n=0$ falls from 36.1% to 20.4%, while the fraction with $n=1$ rises from 16.8% to 39.3%.

The mean of the distribution of $n$ fixes the composition. The shape of the distribution carries information about the arrangement. Here two different shapes have the same mean. The converse inference has a limit: five areas cannot in general specify the position of every atom, so a match with the areas of one model arrangement does not prove that arrangement.

The formula was tested against the placed atoms on the diamond and sodalite nets at $R=1$, 1.5, 3 and 9, and it reproduced all eight compositions. These lattices are not equally disordered. At $R=1$ no move was possible. At $R=1.5$ about 99% of the Al was still on the starting sublattice after the random moves, so those lattices remained strongly ordered. The numbers do not show whether longer sampling would change this. The counting argument does not require disorder, so these cases remain valid tests of it.

## Part (d)

**Question.** Suppose that the framework contains $M$ Al–O–Al links. What ratio $R_{\rm app}$ does the formula of part (a) return? Next, let the Al be placed at random on $N$ sites without any restriction. Find the ratio that follows from the mean number of Si–O–Al links, and its limit for a large lattice. Compare with a lattice of 750 Si and 250 Al that has 111 Al–O–Al links. Can the spectrum alone reveal the error?

**Answer.** The $N_{\rm Al}$ aluminium atoms have $4N_{\rm Al}$ link ends. Each Al–O–Al link uses two of them, and the rest belong to Si–O–Al links:

$$B=4N_{\rm Al}-2M .$$

Define $f$ as the fraction of aluminium link ends that lead to another Al:

$$f=\frac{2M}{4N_{\rm Al}},\qquad B=4N_{\rm Al}(1-f).$$

The silicon-end count $B=\sum_n nN_n$ is unchanged. For $f<1$ the formula therefore returns

$$R_{\rm app}=\frac{4N_{\rm Si}}{B}
=\frac{4N_{\rm Si}}{4N_{\rm Al}(1-f)}=\frac{R}{1-f}.$$

Since $f\ge0$, the result is too large whenever an Al–O–Al link exists. Physically, aluminium whose links lead to other aluminium is partly hidden from the silicon atoms.

*The given lattice.* Here

$$f=\frac{2(111)}{4(250)}=0.222,\qquad
R_{\rm app}=\frac{3}{1-0.222}=3.856 .$$

The true ratio is 3, so the formula overestimates it by about 29%.

*Random placement.* Choose one Al and one of its neighbouring sites. The other $N_{\rm Al}-1$ aluminium atoms are distributed with equal probability over the other $N-1$ sites. The neighbouring site therefore holds Al with probability

$$\langle f\rangle=\frac{N_{\rm Al}-1}{N-1}.$$

With $N=N_{\rm Si}+N_{\rm Al}$, the mean number of Si–O–Al links is

$$\langle B\rangle=4N_{\rm Al}\left(1-\frac{N_{\rm Al}-1}{N-1}\right)
=4N_{\rm Al}\frac{N-N_{\rm Al}}{N-1}
=\frac{4N_{\rm Al}N_{\rm Si}}{N-1}.$$

The ratio obtained from this mean count is

$$\frac{4N_{\rm Si}}{\langle B\rangle}=\frac{N-1}{N_{\rm Al}}
=R+1-\frac1{N_{\rm Al}},$$

where the last step uses $N/N_{\rm Al}=R+1$. At fixed composition it tends to $R+1$ as the lattice grows. For the present size it is $999/250=3.996$. The given lattice has $f=0.222$, below the mean $\langle f\rangle=249/999=0.249$, so its value 3.856 lies below this prediction, which refers to the mean link count and not to a single lattice. The mean link count of 400 random lattices gives 3.990, which differs from the prediction by less than 0.2%.

*Can the spectrum reveal the error?* The formula uses the areas only through $\bar n$, and $4/\bar n$ is at least 1 whether or not the rule holds, so the bound $R\ge1$ can never expose a violation. An exception needs knowledge of the net. A single Si(4Al) line means that no two Si are neighbours, so in a framework with odd rings two Al must be neighbours somewhere on each such ring. Apart from such special cases, $R_{\rm app}=R/(1-f)$ is one number for two unknowns, and an independent determination of the framework composition is needed. If that determination gives $R<1$, the rule must be broken, because $B\le4N_{\rm Si}<4N_{\rm Al}$ and hence $M>0$.

## Part (e)

**Question.** The areas have small errors $\delta I_n$. Find the resulting error in $R$ to first order, and its standard deviation when the areas come from a linear least-squares fit to a spectrum with independent noise of standard deviation $s$ at each point. For arrangement B of part (c), a noisy model spectrum gave the areas 20.62, 39.33, 28.60, 9.36 and 2.17 for $n=0$ to 4, in per cent of the true total. Find $R$ and discuss its error.

**Answer.** Write $S=\sum_nI_n$ and $D=\sum_n(n/4)I_n$, so that $R=S/D$. Then $\partial S/\partial I_n=1$ and $\partial D/\partial I_n=n/4$. The quotient rule gives

$$g_n=\frac{\partial R}{\partial I_n}
=\frac1D-\frac{S}{D^2}\frac n4
=\frac1D\left(1-\frac{nR}{4}\right).$$

To first order $\delta R=\sum_n g_n\,\delta I_n$. A common scale error, $\delta I_n=\epsilon I_n$, gives

$$\delta R=\frac{\epsilon}{D}\left(S-RD\right)=0,$$

as it must, because a common factor cancels in $R$.

Let $C_{mn}=\langle\delta I_m\,\delta I_n\rangle$ be the covariance matrix of the areas, whose errors have zero mean. Squaring $\delta R$ and averaging gives

$$\sigma_R^2=\sum_{m,n}g_mC_{mn}g_n .$$

The off-diagonal terms matter when lines overlap, since an error in one area is then partly compensated by its neighbour.

For the fit, let $A_{jn}$ be the height at spectral point $j$ of line $n$ with unit area. The data are $\mathbf d=A\mathbf I+\mathbf e$, where $\mathbf e$ is the noise. Least squares gives the estimate $(A^{T}A)^{-1}A^{T}\mathbf d$, so its error is

$$\delta\mathbf I=(A^{T}A)^{-1}A^{T}\mathbf e .$$

Independent noise has $\langle\mathbf e\mathbf e^{T}\rangle=s^2\mathbf 1$. Therefore

$$C=s^2(A^{T}A)^{-1}A^{T}A(A^{T}A)^{-1}=s^2(A^{T}A)^{-1}.$$

*Numerical result.* The fitted areas sum to 100.08%. The denominator is

$$\frac{39.33}{4}+\frac{2(28.60)}4+\frac{3(9.36)}4+2.17=33.32\%,$$

so

$$R=\frac{100.08}{33.32}\approx3.00 .$$

For true areas expressed as fractions, $S=1$, $D=1/3$ and $R=3$. The sensitivities are then

$$g_n=3\left(1-\frac{3n}{4}\right)=3,\ 0.75,\ -1.5,\ -3.75,\ -6
\quad\text{for }n=0,1,2,3,4 .$$

Excess area in a line with $n<4/R$ raises the ratio, and excess area in a line with $n>4/R$ lowers it. The weakest line here, $n=4$, has the largest sensitivity per unit area.

The model spectrum has Gaussian lines 5 ppm apart with a full width at half height of 3.5 ppm. It is sampled every 0.1 ppm, and the noise at each point is 2% of the highest point; the spacing enters $\sigma_R$ through $A^{T}A$. The error formula gives $\sigma_R=0.012$, or 0.4% of $R$. The scatter of 4000 simulated spectra is also 0.012, which supports the first-order treatment at this noise level.

This error covers noise alone. The fit was given the true line positions, widths and shapes. In a measured spectrum these must themselves be determined, and errors in them or in the baseline are not included in $\sigma_R$.

## Part (f)

**Question.** Determine the effect on the inferred ratio of (i) incomplete relaxation that reduces only $I_0$, (ii) silanol silicon with no Al neighbour, whose signal is wrongly counted in $I_1$, and (iii) aluminium outside the framework, when the NMR result is compared with a bulk chemical analysis.

**Answer.** (i) The area $I_0$ appears in $S$ but not in $D$. Reducing it lowers $S/D$, so the inferred ratio is too small. The constant $c$ no longer cancels, because it is not the same for all lines.

(ii) A silanol silicon carries an OH group in place of one link to a T site. It is still framework silicon and belongs in $S$ with its true value $n=0$. Let a fraction $\epsilon$ of the total area be moved wrongly from $I_0$ to $I_1$. Then $S$ is unchanged and $D$ becomes $D+\epsilon S/4$, so

$$R'=\frac{S}{D+\epsilon S/4}=\frac{R}{1+\epsilon R/4}.$$

The inferred ratio is too small, and for a given $\epsilon$ the relative error grows with $R$. Correct assignment is therefore especially important in frameworks with little aluminium.

(iii) Let $N_{\rm ext}$ aluminium atoms lie outside the framework, without altering the areas assigned to the framework silicon. The NMR formula still gives $N_{\rm Si}/N_{\rm Al}$. If all the silicon is in the framework, a bulk analysis gives

$$R_{\rm bulk}=\frac{N_{\rm Si}}{N_{\rm Al}+N_{\rm ext}}<R .$$

A difference between the two results can therefore come from aluminium outside the framework. It is not proof of it, since part (d) showed that Al–O–Al links also make the NMR value larger than the bulk value. Separating the two explanations requires further evidence, such as a measurement that distinguishes the aluminium environments.

## Numbers as computed

```
Al-avoiding lattices (N_n = number of Si with n Al neighbours)
diamond: Si 500, Al 500, placed Si/Al 1.0000, formula 1.0000
  N_0..N_4 = [0, 0, 0, 0, 500], accepted moves 0, Al on starting sublattice 100.0 %
diamond: Si 600, Al 400, placed Si/Al 1.5000, formula 1.5000
  N_0..N_4 = [93, 26, 77, 196, 208], accepted moves 18239, Al on starting sublattice 99.0 %
diamond: Si 750, Al 250, placed Si/Al 3.0000, formula 3.0000
  N_0..N_4 = [153, 295, 215, 73, 14], accepted moves 33950, Al on starting sublattice 47.2 %
diamond: Si 900, Al 100, placed Si/Al 9.0000, formula 9.0000
  N_0..N_4 = [553, 297, 47, 3, 0], accepted moves 112998, Al on starting sublattice 50.0 %
sodalite: Si 750, Al 750, placed Si/Al 1.0000, formula 1.0000
  N_0..N_4 = [0, 0, 0, 0, 750], accepted moves 0, Al on starting sublattice 100.0 %
sodalite: Si 900, Al 600, placed Si/Al 1.5000, formula 1.5000
  N_0..N_4 = [136, 38, 123, 296, 307], accepted moves 18514, Al on starting sublattice 98.8 %
sodalite: Si 1125, Al 375, placed Si/Al 3.0000, formula 3.0000
  N_0..N_4 = [261, 405, 307, 127, 25], accepted moves 35101, Al on starting sublattice 55.7 %
sodalite: Si 1350, Al 150, placed Si/Al 9.0000, formula 9.0000
  N_0..N_4 = [827, 446, 77, 0, 0], accepted moves 112645, Al on starting sublattice 52.0 %
Main example: diamond net, before and after the random moves
N_0..N_4 before: [271, 126, 208, 122, 23]
I_0..I_4 before (% of Si): [36.13, 16.8, 27.73, 16.27, 3.07]
I_0..I_4 after  (% of Si): [20.4, 39.33, 28.67, 9.73, 1.87]
Si-O-Al links before: 1000, after: 1000, 4 N_Al: 1000
mean Al neighbours per Si: 1.3333
Si/Al from formula before: 3.0000, after: 3.0000
Unrestricted random placement, same composition
one lattice: N_0..N_4 = [234, 299, 174, 41, 2]
  Al-O-Al links 111, f = 0.2220, apparent Si/Al 3.8560
apparent Si/Al from mean link count of 400 lattices: 3.990
predicted (N-1)/N_Al: 3.996, large-lattice limit R+1: 4.000
Model spectrum of the randomised lattice
line positions n=0..4 (ppm): [-105.0, -100.0, -95.0, -90.0, -85.0]
Gaussian standard deviation 1.5 ppm, full width at half height 3.53 ppm
point spacing 0.1 ppm, noise 2.0 % of highest point
fitted areas, first spectrum (% of true total): [20.62, 39.33, 28.6, 9.36, 2.17]
sum of fitted areas 100.08 %, sum of (n/4) areas 33.32 %
Si/Al from first spectrum: 3.0034
gradient dR/dI_n, n=0..4 (I_n as fractions): [3.0, 0.75, -1.5, -3.75, -6.0]
standard error of Si/Al: formula 0.0117, scatter of 4000 spectra 0.0119
mean Si/Al of these spectra: 3.0004
```
